**Hubbard occupations of the carbon 2p shell in methane**

The program compares three definitions of the occupation n, counted per spin and per orbital: direct projection on a fixed minimal reference set, intrinsic atomic orbitals (IAO), and Mulliken analysis. The Mulliken value is summed over all carbon p functions of one component (2p, 3p and higher), not taken for a single 2p orbital. It uses density-fitted restricted Hartree–Fock in seven working bases, two of them deliberately unbalanced between carbon and hydrogen. It asserts that direct and IAO occupations are unchanged by explicit basis transformations at fixed density, while the Mulliken values move to those predicted by orthogonal projections. It also asserts the principal-angle formula for the largest eigenvalue of the Mulliken operator, the stability bound for direct occupations, and the IAO electron count. Further assertions compare one direct occupation with real-space quadrature, one IAO occupation with a library construction, and the Hubbard potential with a finite difference. Over the seven bases the direct and IAO values vary by about 0.002 electrons, and the Mulliken value by 0.19. For U = 4 eV the potential computed from this summed Mulliken value changes sign between bases, while the IAO potential stays near −0.3 eV. The sign change belongs to the sum over all carbon p functions and need not occur if only one p function is counted. The output also shows that the converged values depend on the chosen reference set.

## Numerical check

```python
# Result under test: occupations of the C 2p shell of CH4, defined by a fixed
# minimal reference basis (directly or through intrinsic atomic orbitals, IAO),
# are stable when the working Gaussian basis grows or is rebalanced; Mulliken
# occupations depend on the labels and balance of the working functions.
# Symbols: S1, S2, S12 = working, reference and cross overlap matrices;
# C = occupied orbital coefficients; n = occupation per spin and per orbital
# (Mulliken: per spin, summed over all C p functions of one component).
import numpy as np
from scipy.linalg import eigh, solve, cholesky, solve_triangular
from pyscf import gto, scf, dft, lo

BOND = 1.09      # angstrom, chosen
U_EV = 4.0       # eV, chosen
corner = BOND / np.sqrt(3)
ATOMS = [["C", (0.0, 0.0, 0.0)]] + [
    ["H", tuple(corner * np.array(v))]
    for v in [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]]


def build(basis):
    return gto.M(atom=ATOMS, basis=basis, unit="Angstrom", verbose=0)


def run_hf(mol, fitted=True):
    mf = scf.RHF(mol)
    if fitted:
        mf = mf.density_fit(auxbasis="cc-pvqz-jkfit")
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mf.e_tot, mf.mo_coeff[:, mf.mo_occ > 0]


def cross(mol_a, mol_b):
    return gto.intor_cross("int1e_ovlp", mol_a, mol_b)


def p_indices(mol, components="xyz"):
    labels = mol.ao_labels(fmt=None)
    return np.array([i for i, (atom, _, shell, m) in enumerate(labels)
                     if atom == 0 and shell[-1] == "p" and m in components])


def inverse_sqrt(matrix):
    w, v = np.linalg.eigh(matrix)
    return (v / np.sqrt(w)) @ v.T


def make_iao(S1, S2, S12, C):
    P12 = solve(S1, S12)
    P21 = solve(S2, S12.T)
    depol = P12 @ (P21 @ C)
    depol = depol @ inverse_sqrt(depol.T @ S1 @ depol)
    O = C @ C.T @ S1
    Od = depol @ depol.T @ S1
    one = np.eye(len(S1))
    A = (O @ Od + (one - O) @ (one - Od)) @ P12
    return A @ inverse_sqrt(A.T @ S1 @ A)


def iao_matrix(S1, S2, S12, C):
    amplitude = make_iao(S1, S2, S12, C).T @ S1 @ C
    return amplitude @ amplitude.T


def mulliken(S, C, group):
    return np.sum(C[group] * (S @ C)[group])


def mulliken_norm(S, group):
    mask = np.zeros(len(S))
    mask[group] = 1.0
    W = 0.5 * (mask[:, None] * S + S * mask[None, :])
    return eigh(W, S, eigvals_only=True)[-1]


def norm_from_angle(S, A, B):
    LA = cholesky(S[np.ix_(A, A)], lower=True)
    LB = cholesky(S[np.ix_(B, B)], lower=True)
    M = solve_triangular(LA, S[np.ix_(A, B)], lower=True)
    M = solve_triangular(LB, M.T, lower=True)
    cosine = np.linalg.svd(M, compute_uv=False)[0]
    return 0.5 * (1 + 1 / np.sqrt(1 - cosine**2))


def projected_weight(S, C, group):
    overlap = S[group] @ C
    return np.sum(overlap * solve(S[np.ix_(group, group)], overlap))


ref = build("minao")
S2 = ref.intor("int1e_ovlp")
ref_p = p_indices(ref)
cases = [("DZ", "cc-pvdz"), ("aDZ", "aug-cc-pvdz"),
         ("TZ", "cc-pvtz"), ("aTZ", "aug-cc-pvtz"), ("QZ", "cc-pvqz"),
         ("C:aTZ,H:DZ", {"C": "aug-cc-pvtz", "H": "cc-pvdz"}),
         ("C:DZ,H:aTZ", {"C": "cc-pvdz", "H": "aug-cc-pvtz"})]
data = {}
for name, basis in cases:
    mol = build(basis)
    energy, C = run_hf(mol)
    S1 = mol.intor("int1e_ovlp")
    S12 = cross(mol, ref)
    amp = S12.T @ C
    direct = amp @ amp.T
    iao = iao_matrix(S1, S2, S12, C)
    for full in (direct, iao):   # tetrahedral symmetry of the 2p block
        block = full[np.ix_(ref_p, ref_p)]
        assert np.allclose(block, np.eye(3) * block[0, 0], atol=2e-5)
    assert abs(np.trace(iao) - C.shape[1]) < 1e-7
    A = p_indices(mol, "x")
    B = np.setdiff1d(np.arange(len(S1)), A)
    norm = mulliken_norm(S1, A)
    assert abs(norm / norm_from_angle(S1, A, B) - 1) < 1e-5
    high = projected_weight(S1, C, A)
    low = C.shape[1] - projected_weight(S1, C, B)
    # Same span and density, but functions relabelled by orthogonalization
    for fixed, moved, expected in ((A, B, high), (B, A, low)):
        T = np.eye(len(S1))
        T[np.ix_(fixed, moved)] = -solve(S1[np.ix_(fixed, fixed)],
                                         S1[np.ix_(fixed, moved)])
        Cn, Sn = solve(T, C), T.T @ S1 @ T
        assert abs(mulliken(Sn, Cn, A) - expected) < 1e-6
        again = iao_matrix(Sn, S2, T.T @ S12, Cn)
        assert np.allclose(again, iao, atol=1e-6)
        assert np.allclose((T.T @ S12).T @ Cn, amp, atol=1e-7)
    px = ref_p[0]
    data[name] = dict(mol=mol, C=C, S=S1, S12=S12, E=energy,
                      direct=direct[px, px], iao=iao[px, px],
                      mull=mulliken(S1, C, A), norm=norm, low=low,
                      high=high, total=np.trace(direct))

# Stability bound: occupied spaces compared with the QZ result
distance = {}
for name in data:
    if name == "QZ":
        continue
    d, q = data[name], data["QZ"]
    s = np.linalg.svd(d["C"].T @ cross(d["mol"], q["mol"]) @ q["C"],
                      compute_uv=False)[-1]
    distance[name] = np.sqrt(max(0.0, 1 - s**2))
    assert abs(d["direct"] - q["direct"]) <= distance[name] + 1e-8
assert distance["TZ"] < distance["DZ"]

# Real-space quadrature of the direct projection
d = data["TZ"]
grid = dft.gen_grid.Grids(d["mol"])
grid.level = 3
grid.build()
orbitals = d["mol"].eval_gto("GTOval_sph", grid.coords) @ d["C"]
phi = ref.eval_gto("GTOval_sph", grid.coords)[:, ref_p[0]]
n_grid = np.sum(((grid.weights * phi) @ orbitals)**2)
assert abs(n_grid - d["direct"]) < 1e-4

# Library construction of IAOs as a cross-check
X = lo.iao.iao(d["mol"], d["C"], "minao")
X = X @ inverse_sqrt(X.T @ d["S"] @ X)
amp = X.T @ d["S"] @ d["C"]
assert abs((amp @ amp.T)[ref_p[0], ref_p[0]] - d["iao"]) < 1e-6

# Minimal working basis: IAOs must become Loewdin orbitals
_, Cmin = run_hf(ref)
assert np.allclose(make_iao(S2, S2, S2, Cmin), inverse_sqrt(S2), atol=1e-7)

# Density-fitting error against conventional integrals
d = data["DZ"]
E_conv, C_conv = run_hf(d["mol"], fitted=False)
fit_E = abs(E_conv - d["E"])
n_conv = iao_matrix(d["S"], S2, d["S12"], C_conv)[ref_p[0], ref_p[0]]
fit_n = abs(n_conv - d["iao"])
assert fit_E < 2e-4 and fit_n < 1e-4

# Stability of the three definitions over all seven working bases
spread = {k: np.ptp([v[k] for v in data.values()])
          for k in ("direct", "iao", "mull")}

# Dependence of the converged value on the reference set
sto = build("sto-3g")
d = data["aTZ"]
S12s = cross(d["mol"], sto)
sto_px = p_indices(sto, "x")[0]
iao_sto = iao_matrix(d["S"], sto.intor("int1e_ovlp"), S12s,
                     d["C"])[sto_px, sto_px]
direct_sto = np.sum((S12s.T @ d["C"])[sto_px]**2)


def hubbard_energy(n_up, n_down):
    return 0.5 * U_EV * sum(np.trace(n - n @ n) for n in (n_up, n_down))


def potential(n):
    return U_EV * (0.5 - n)


n0 = np.eye(3) * data["QZ"]["iao"]
step = np.zeros((3, 3))
step[0, 0] = 1e-4
slope = (hubbard_energy(n0 + step, n0) - hubbard_energy(n0 - step, n0)) / 2e-4
assert abs(slope - potential(n0[0, 0])) < 1e-7

print(f"C-H length {BOND:.2f} angstrom; U {U_EV:.1f} eV")
print("Occupations n: electrons per spin per C 2p orbital (Mulliken: all C p_x)")
print("basis       size  E/hartree  direct   IAO      Mulliken")
for name, v in data.items():
    print(f"{name:11s} {len(v['S']):4d} {v['E']:10.5f} {v['direct']:8.5f}"
          f" {v['iao']:8.5f} {v['mull']:8.5f}")
print("basis       Mulliken norm  relabelled low  high (electrons)")
for name, v in data.items():
    print(f"{name:11s} {v['norm']:10.3f} {v['low']:12.5f} {v['high']:10.5f}")
for name, value in distance.items():
    print(f"occupied-space distance to QZ, {name}: {value:.5f}")
for name, value in spread.items():
    print(f"spread over seven bases, {name}: {value:.5f} electrons")
for key in ("direct", "iao", "mull"):
    print(f"TZ to QZ change, {key}: "
          f"{data['QZ'][key] - data['TZ'][key]:+.5f} electrons")
print(f"direct sum over all reference functions, QZ: "
      f"{data['QZ']['total']:.5f} electrons per spin")
print(f"STO-3G reference in aTZ: direct {direct_sto:.5f}, "
      f"IAO {iao_sto:.5f} electrons")
print(f"quadrature direct n, TZ: {n_grid:.5f} electrons")
print(f"density-fitting error, DZ: {fit_E:.1e} hartree, "
      f"{fit_n:.1e} electrons (IAO)")
for key in ("direct", "iao", "mull"):
    values = [potential(v[key]) for v in data.values()]
    print(f"Hubbard potential range, {key}: "
          f"{min(values):+.4f} to {max(values):+.4f} eV")
print(f"Hubbard energy, IAO in QZ: {hubbard_energy(n0, n0):.4f} eV")

assert spread["direct"] < 0.02 and spread["iao"] < 0.02
assert spread["mull"] > 4 * max(spread["direct"], spread["iao"])
for key in ("direct", "iao"):
    assert abs(data["QZ"][key] - data["TZ"][key]) < 3e-3
for small, large in (("DZ", "aDZ"), ("TZ", "aTZ")):
    assert data[large]["norm"] > data[small]["norm"] > 1
assert data["aTZ"]["high"] - data["aTZ"]["low"] > 0.3
print("all good")
```

Printed output:

```
C-H length 1.09 angstrom; U 4.0 eV
Occupations n: electrons per spin per C 2p orbital (Mulliken: all C p_x)
basis       size  E/hartree  direct   IAO      Mulliken
DZ            34  -40.19871  0.86085  0.57494  0.50400
aDZ           59  -40.19963  0.86259  0.57647  0.42604
TZ            86  -40.21330  0.86321  0.57742  0.50302
aTZ          138  -40.21353  0.86300  0.57725  0.61690
QZ           175  -40.21611  0.86299  0.57728  0.49677
C:aTZ,H:DZ    66  -40.20797  0.86310  0.57735  0.47208
C:DZ,H:aTZ   106  -40.20765  0.86310  0.57713  0.51417
basis       Mulliken norm  relabelled low  high (electrons)
DZ               2.092      0.06155    0.87911
aDZ              8.761      0.05852    0.88147
TZ               7.472      0.02924    0.88564
aTZ             25.198      0.02559    0.88549
QZ              17.953      0.01406    0.88726
C:aTZ,H:DZ       6.082      0.06042    0.88572
C:DZ,H:aTZ       7.989      0.02607    0.88192
occupied-space distance to QZ, DZ: 0.02174
occupied-space distance to QZ, aDZ: 0.02046
occupied-space distance to QZ, TZ: 0.00627
occupied-space distance to QZ, aTZ: 0.00585
occupied-space distance to QZ, C:aTZ,H:DZ: 0.01254
occupied-space distance to QZ, C:DZ,H:aTZ: 0.01229
spread over seven bases, direct: 0.00236 electrons
spread over seven bases, iao: 0.00248 electrons
spread over seven bases, mull: 0.19086 electrons
TZ to QZ change, direct: -0.00022 electrons
TZ to QZ change, iao: -0.00014 electrons
TZ to QZ change, mull: -0.00625 electrons
direct sum over all reference functions, QZ: 7.81427 electrons per spin
STO-3G reference in aTZ: direct 0.79618, IAO 0.52063 electrons
quadrature direct n, TZ: 0.86322 electrons
density-fitting error, DZ: 9.9e-07 hartree, 1.4e-06 electrons (IAO)
Hubbard potential range, direct: -1.4528 to -1.4434 eV
Hubbard potential range, iao: -0.3097 to -0.2997 eV
Hubbard potential range, mull: -0.4676 to +0.2958 eV
Hubbard energy, IAO in QZ: 2.9283 eV
all good
```
